# Loss Tangent of a Porous Low-k Film in Maxwell Garnett Theory: a program that tests the result

```python
"""
Result under test: a film made of a weakly lossy skeleton (permittivity
k*(1 - i*t), t = loss tangent) with a volume fraction f of spherical air pores
has, in the Maxwell Garnett model, the loss tangent R*t with
    R = 1 - 9 f k / (N D),  N = 1+2f+2(1-f)k,  D = 1-f+(2+f)k.
For k = 2.8 and f = 0.30 this is about 0.81.
Time factor exp(+i w t), so a lossy permittivity has a negative imaginary part.
Fields are in units of the mean applied field.
"""
import numpy as np
from scipy.constants import c
from scipy.integrate import quad

k, f, t = 2.8, 0.30, 0.005
frequency = 10e9          # Hz
pore_radius = 1.0         # nm
wall_thickness = 0.2      # nm, pore-wall layer with doubled loss tangent
water_fraction = 0.01     # share of pore volume filled by water


def tangent(eps):
    return -eps.imag / eps.real


def maxwell_garnett(host, inclusion, fraction, depol=1/3):
    """Aligned spheroids with depolarization factor depol; 1/3 = spheres.
    The arrangement of the spheroids is taken as distorted like their shape;
    other arrangements give other results at the same depol."""
    d = inclusion - host
    return host + fraction*host*d/(host + (1 - fraction)*depol*d)


def closed_ratio(k, f):
    N = 1 + 2*f + 2*(1 - f)*k
    D = 1 - f + (2 + f)*k
    return 1 - 9*f*k/(N*D)


def layered_sphere(eps, inner_volumes):
    """Solve the boundary conditions of a layered sphere of unit radius.
    Potential in layer j: -(B_j r + C_j/r^2) cos(theta).
    inner_volumes: volume enclosed by each inner interface (whole = 1).
    Returns the matched outside permittivity and the rows (B_j, C_j)."""
    m = len(eps)
    M = np.zeros((2*m, 2*m), complex)
    rhs = np.zeros(2*m, complex)
    M[0, 1] = 1                               # no dipole term at the centre
    for j, v in enumerate(inner_volumes):
        M[2*j+1, 2*j:2*j+4] = [1, 1/v, -1, -1/v]
        M[2*j+2, 2*j:2*j+4] = [eps[j], -2*eps[j]/v,
                               -eps[j+1], 2*eps[j+1]/v]
    M[-1, -2:] = 1                            # unit applied field at r = 1
    rhs[-1] = 1
    BC = np.linalg.solve(M, rhs).reshape(m, 2)
    return eps[-1]*(BC[-1, 0] - 2*BC[-1, 1]), BC


def energy_parts(eps_s, f):
    """Quadrature of eps'|E|^2 over pore and shell, per unit cell volume."""
    eff, BC = layered_sphere([1.0, eps_s], [f])
    B, C = BC[1]
    x, wx = np.polynomial.legendre.leggauss(8)     # x = cos(theta)

    def shell(r):
        er = (B - 2*C/r**3)*x
        et = (B + C/r**3)*np.sqrt(1 - x**2)
        return 1.5*r**2*np.sum(wx*(abs(er)**2 + abs(et)**2))
    skeleton = eps_s.real*quad(shell, f**(1/3), 1)[0]
    pore = f*abs(BC[0, 0])**2
    return pore, skeleton, eff, BC[0, 0]


def cubic_lattice(eps_s, f, n=24, s=4):
    """Finite-volume solution in one octant of a simple cubic cell with a
    spherical air pore; s sub-samples per cell edge smooth the interface."""
    m = n*s
    q = (np.arange(m) + 0.5)/m
    r2 = q[:, None, None]**2 + q[None, :, None]**2 + q[None, None, :]**2
    resist = np.where(r2 < (6*f/np.pi)**(2/3), 1.0, 1/eps_s)
    h = s//2

    def face_mean(line):                      # average over each face area
        return line.reshape(n, s, n, s, -1).mean(axis=(1, 3))
    g = []
    for axis in range(3):
        a = np.moveaxis(resist, axis, -1)[..., h:-h]
        line = 1/a.reshape(m, m, n-1, s).mean(-1)
        g.append(np.moveaxis(face_mean(line), -1, axis)/n)
    bottom = 2*face_mean(1/resist[..., :h].mean(-1))[..., 0]/n
    top = 2*face_mean(1/resist[..., -h:].mean(-1))[..., 0]/n

    def apply(p):
        out = np.zeros_like(p)
        for axis in range(3):
            flux = np.moveaxis(g[axis]*np.diff(p, axis=axis), axis, 0)
            view = np.moveaxis(out, axis, 0)
            view[:-1] -= flux
            view[1:] += flux
        out[:, :, 0] += bottom*p[:, :, 0]
        out[:, :, -1] += top*p[:, :, -1]
        return out
    b = np.zeros((n, n, n), complex)
    b[:, :, -1] = top                         # unit potential on upper plane
    phi = np.zeros_like(b)
    r = b.copy()
    p = r.copy()
    rho = np.sum(r*r)
    for _ in range(3000):                     # complex-symmetric CG
        Ap = apply(p)
        alpha = rho/np.sum(p*Ap)
        phi += alpha*p
        r -= alpha*Ap
        if np.linalg.norm(r) < 1e-9*np.linalg.norm(b):
            break
        new = np.sum(r*r)
        p = r + (new/rho)*p
        rho = new
    assert np.linalg.norm(b - apply(phi)) < 1e-7*np.linalg.norm(b)
    return np.sum(bottom*phi[:, :, 0])


def bruggeman(e1, e2, f2):
    b = (3*(1 - f2) - 1)*e1 + (3*f2 - 1)*e2
    x = (b + np.sqrt(b*b + 8*e1*e2))/4
    assert abs((1-f2)*(e1-x)/(e1+2*x) + f2*(e2-x)/(e2+2*x)) < 1e-12
    return x


def depolarization(along, across):
    """Spheroid with semi-axes along (field direction) and across (twice)."""
    pre = across**2*along/2
    Lz = pre*quad(lambda s: (s+along**2)**-1.5/(s+across**2), 0, np.inf)[0]
    Lx = pre*quad(lambda s: (s+along**2)**-0.5/(s+across**2)**2,
                  0, np.inf)[0]
    assert abs(Lz + 2*Lx - 1) < 1e-6
    return Lz


eps_s = k*(1 - 1j*t)
film = maxwell_garnett(eps_s, 1.0, f)
R = closed_ratio(k, f)
N = 1 + 2*f + 2*(1 - f)*k
D = 1 - f + (2 + f)*k

# Closed formulas against boundary conditions, over several cases.
for kk in (1.5, 2.8, 4.0, 12.0):
    for ff in (0.05, 0.3, 0.6):
        e = kk*(1 - 1e-4j)
        solved, coeff = layered_sphere([1.0, e], [ff])
        assert abs(solved - maxwell_garnett(e, 1.0, ff)) < 1e-10
        ratio_form = e*(1+2*ff+2*(1-ff)*e)/(1-ff+(2+ff)*e)
        assert abs(solved - ratio_form) < 1e-10
        assert abs(coeff[0, 0] - 3*e/(1-ff+(2+ff)*e)) < 1e-10
        assert abs(tangent(solved)/1e-4 - closed_ratio(kk, ff)) < 1e-6
assert abs(R - 0.81) < 0.005

# Energy-share law from field quadrature, at weak and at strong loss.
for tt in (t, 0.5):
    pore, skel, eff, _ = energy_parts(k*(1 - 1j*tt), f)
    assert abs(pore + skel - eff.real) < 1e-9
    assert abs(tangent(eff) - tt*skel/(pore + skel)) < 1e-9
pore, skel, eff, pore_field = energy_parts(eps_s, f)
assert abs(skel/(pore + skel) - R) < 1e-4

# The error of the first-order ratio must grow as the square of t.
errors = [tangent(layered_sphere([1.0, k*(1-1j*x)], [f])[0])/x - R
          for x in (0.05, 0.1)]
assert abs(errors[1]/errors[0] - 4) < 0.1

# A geometry for which the model is only approximate. The 1% allowance covers
# this difference and the grid error, which makes the lattice values of film k
# and R each about 0.003 too low.
lattice = cubic_lattice(eps_s, f)
assert abs(lattice.real/film.real - 1) < 0.01
assert abs(tangent(lattice)/t - R) < 0.01

# Neglected effects.
brug = bruggeman(eps_s, 1.0, f)
L_flat, L_long = depolarization(1, 2), depolarization(2, 1)
flat = maxwell_garnett(eps_s, 1.0, f, L_flat)
long_ = maxwell_garnett(eps_s, 1.0, f, L_long)
parallel = (1 - f)*eps_s + f
series = 1/((1 - f)/eps_s + f)
assert abs(maxwell_garnett(eps_s, 1.0, f, 0) - parallel) < 1e-12
assert abs(maxwell_garnett(eps_s, 1.0, f, 1) - series) < 1e-12
assert tangent(series) < tangent(flat) < tangent(film)
assert tangent(film) < tangent(long_) < tangent(parallel)

outer = f*(1 + wall_thickness/pore_radius)**3
assert outer < 1
wall = layered_sphere([1.0, k*(1 - 2j*t), eps_s], [f, outer])[0]

# Free water: rough Debye parameters (static 80, high-frequency 5, 8.5 ps).
water = 5 + 75/(1 + 2j*np.pi*frequency*8.5e-12)
wet_film = layered_sphere([1.0, water, eps_s],
                          [f*(1 - water_fraction), f])[0]
nested = maxwell_garnett(
    eps_s, maxwell_garnett(water, 1.0, 1 - water_fraction), f)
assert abs(wet_film - nested) < 1e-10
wet_drops = maxwell_garnett(
    eps_s, maxwell_garnett(1.0, water, water_fraction), f)
assert tangent(wet_film) > t                  # wall film overwhelms dry loss
assert tangent(wet_drops) < 1.1*tangent(film)  # droplets hardly matter
water_thickness = pore_radius*(1 - (1 - water_fraction)**(1/3))
size = 2*np.pi*frequency*np.sqrt(k)*pore_radius*1e-9/c


def show(label, value, unit="(no unit)", form=".4f"):
    print(f"{label}: {value:{form}} {unit}")


show("skeleton k", k, form=".2f")
show("pore volume fraction f", f, form=".2f")
show("skeleton loss tangent t", t)
show("frequency", frequency/1e9, "GHz", ".1f")
show("pore radius", pore_radius, "nm", ".1f")
show("N", N)
show("D", D)
show("film k", film.real)
show("R, closed form", R, form=".5f")
show("film loss tangent", tangent(film), form=".6f")
show("R at the finite t, minus closed form", tangent(film)/t - R, form=".2e")
show("pore field / applied field", abs(pore_field))
show("pore share of field energy", pore/(pore + skel), form=".5f")
show("skeleton share of field energy", skel/(pore + skel), form=".5f")
show("skeleton eps''", -eps_s.imag, form=".6f")
show("film eps''", -film.imag, form=".6f")
show("film eps'' / skeleton eps''", film.imag/eps_s.imag)
show("cubic lattice, film k", lattice.real)
show("cubic lattice, R", tangent(lattice)/t)
show("Bruggeman, film k", brug.real)
show("Bruggeman, R", tangent(brug)/t)
show("flattened 2:1 pores, depolarization factor", L_flat)
show("flattened 2:1 pores, film k", flat.real)
show("flattened 2:1 pores, R", tangent(flat)/t)
show("elongated 2:1 pores, depolarization factor", L_long)
show("elongated 2:1 pores, film k", long_.real)
show("elongated 2:1 pores, R", tangent(long_)/t)
show("layers normal to field, R", tangent(series)/t)
show("layers along field, R", tangent(parallel)/t)
show("lossy wall thickness", wall_thickness, "nm", ".1f")
show("lossy wall, film tangent / t", tangent(wall)/t)
show("water share of pore volume", 100*water_fraction, "percent", ".1f")
show("water eps' (rough Debye model)", water.real, form=".1f")
show("water eps'' (rough Debye model)", -water.imag, form=".1f")
show("equivalent water film thickness", water_thickness, "nm")
show("water as wall film, film k", wet_film.real)
show("water as wall film, film loss tangent", tangent(wet_film))
show("water as wall film, film tangent / t", tangent(wet_film)/t, form=".2f")
show("water as droplets, film loss tangent", tangent(wet_drops), form=".6f")
show("water as droplets, film tangent / t", tangent(wet_drops)/t)
show("pore size parameter (wavenumber x radius)", size, form=".2e")
print("success")
```

Printed output:

```
skeleton k: 2.80 (no unit)
pore volume fraction f: 0.30 (no unit)
skeleton loss tangent t: 0.0050 (no unit)
frequency: 10.0 GHz
pore radius: 1.0 nm
N: 5.5200 (no unit)
D: 7.1400 (no unit)
film k: 2.1647 (no unit)
R, closed form: 0.80818 (no unit)
film loss tangent: 0.004041 (no unit)
R at the finite t, minus closed form: -8.04e-07 (no unit)
pore field / applied field: 1.1765 (no unit)
pore share of field energy: 0.19182 (no unit)
skeleton share of field energy: 0.80818 (no unit)
skeleton eps'': 0.014000 (no unit)
film eps'': 0.008747 (no unit)
film eps'' / skeleton eps'': 0.6248 (no unit)
cubic lattice, film k: 2.1599 (no unit)
cubic lattice, R: 0.8037 (no unit)
Bruggeman, film k: 2.1432 (no unit)
Bruggeman, R: 0.7843 (no unit)
flattened 2:1 pores, depolarization factor: 0.5272 (no unit)
flattened 2:1 pores, film k: 2.0920 (no unit)
flattened 2:1 pores, R: 0.7535 (no unit)
elongated 2:1 pores, depolarization factor: 0.1736 (no unit)
elongated 2:1 pores, film k: 2.2143 (no unit)
elongated 2:1 pores, R: 0.8406 (no unit)
layers normal to field, R: 0.4545 (no unit)
layers along field, R: 0.8673 (no unit)
lossy wall thickness: 0.2 nm
lossy wall, film tangent / t: 1.0703 (no unit)
water share of pore volume: 1.0 percent
water eps' (rough Debye model): 63.4 (no unit)
water eps'' (rough Debye model): 31.2 (no unit)
equivalent water film thickness: 0.0033 nm
water as wall film, film k: 2.3338 (no unit)
water as wall film, film loss tangent: 0.0380 (no unit)
water as wall film, film tangent / t: 7.61 (no unit)
water as droplets, film loss tangent: 0.004127 (no unit)
water as droplets, film tangent / t: 0.8255 (no unit)
pore size parameter (wavenumber x radius): 3.51e-07 (no unit)
success
```
